# Steady acid–quencher neutralization with a partially reactive contact: verification in Python

```python
"""Steady acid-quencher neutralization with a partially reactive contact.

Result under test: k = k_int*k_D/(k_int + k_D), with k_D = 4*pi*D*R,
so k = k_D/2 exactly when k_int = 4*pi*D*R.
D: mutual diffusion coefficient (acid plus quencher); R: contact distance;
k_int: reaction rate per acid divided by quencher concentration at contact;
k: reaction rate per acid divided by bulk quencher concentration.
Lengths are in nm and times in s unless a name or comment says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import erfcx

# Rough typical resist parameters
D_acid, D_quencher = 1.0, 0.2       # nm^2/s
R = 0.5                             # nm
n_quencher, n_acid = 0.02, 0.002     # nm^-3
bake_time, temperature = 60.0, 383.0 # s, K
permittivity = 3.0                   # relative
dipole_acid, dipole_base = 4.0, 1.0  # debye
D = D_acid + D_quencher


def series_rate(k_int, k_diff):
    return k_int * k_diff / (k_int + k_diff)


def transient_rate(t, k_int, k_diff):
    ratio = k_int / k_diff
    x = (1 + ratio) * np.sqrt(D * t) / R
    return series_rate(k_int, k_diff) * (1 + ratio * erfcx(x))


def diffusion_rate_with_energy(energy):
    """Energy is in units of kT; the integration variable is R/r."""
    integral = quad(lambda s: np.exp(energy(R / s)), 0, 1)[0]
    return 4 * np.pi * D * R / integral


def radial_grid(outer_ratio, cells):
    r = R * np.geomspace(1, outer_ratio, cells + 1)
    face = (r[1:] + r[:-1]) / 2
    conductance = 4 * np.pi * D * face**2 / np.diff(r)
    edges = np.concatenate(([r[0]], face, [r[-1]]))
    volume = 4 * np.pi / 3 * np.diff(edges**3)
    return r, face, conductance, volume


def steady_profile(k_int, slope=None, kappa=0.0, outer=1.0, source=0.0):
    """Finite-volume solution; slope is d(U/kT)/dr, source is at contact."""
    r, face, g, volume = radial_grid(1e5, 4000)
    drift = np.zeros_like(face)
    if slope is not None:
        drift = 2 * np.pi * D * face**2 * slope(face)
    loss = D * kappa**2 * volume
    bands = np.zeros((3, len(r)))
    bands[0, 1:] = g + drift
    bands[1, :-1] = -(g - drift) - loss[:-1]
    bands[1, 1:-1] -= g[:-1] + drift[:-1]
    bands[1, 0] -= k_int
    bands[2, :-2] = g[:-1] - drift[:-1]
    bands[1, -1] = 1.0
    right = -loss
    right[0] -= source
    right[-1] = outer
    return r, solve_banded((1, 1), bands, right)


# Exact half and its converse, from the boundary problem itself
rs, Rs, Ds, ns, ks = sp.symbols("r R D n k", positive=True)
A, B = sp.symbols("A B")
profile = A + B / rs
assert sp.simplify(sp.diff(rs**2 * sp.diff(profile, rs), rs)) == 0
boundary = (4 * sp.pi * Rs**2 * Ds * sp.diff(profile, rs)
            - ks * profile).subs(rs, Rs)
solution = sp.solve([A - ns, boundary], [A, B], dict=True)[0]
symbolic_rate = sp.simplify(ks * profile.subs(solution).subs(rs, Rs) / ns)
kD_symbolic = 4 * sp.pi * Ds * Rs
assert sp.simplify(symbolic_rate.subs(ks, kD_symbolic)
                   / kD_symbolic - sp.Rational(1, 2)) == 0
converse = sp.solve(sp.Eq(symbolic_rate, kD_symbolic / 2), ks)
assert len(converse) == 1 and sp.simplify(converse[0] - kD_symbolic) == 0


# Separation distribution of two independent walkers
def gaussian(x, diffusion, t):
    return np.exp(-x*x / (4*diffusion*t)) / np.sqrt(4*np.pi*diffusion*t)


for separation in (0.0, 1.3, 3.0):
    pair_density = quad(lambda y: gaussian(y + separation, D_acid, 1.0)
                        * gaussian(y, D_quencher, 1.0), -12, 12,
                        points=[-3, 0, 3], epsabs=1e-12)[0]
    assert abs(pair_density - gaussian(separation, D, 1.0)) < 1e-9

# Steady rates, concentration profiles and eventual reaction probabilities
k_D = 4 * np.pi * D * R
ratios = (0.1, 1.0, 10.0)
numerical_fractions = []
reaction_probabilities = []
for ratio in ratios:
    k_int = ratio * k_D
    radius, conc = steady_profile(k_int)
    numerical_rate = k_int * conc[0]
    assert abs(numerical_rate / series_rate(k_int, k_D) - 1) < 1e-4
    predicted = 1 - R / radius * k_int / (k_int + k_D)
    assert np.max(np.abs(conc - predicted)) < 1e-4
    numerical_fractions.append(numerical_rate / k_D)
    _, occupation = steady_profile(k_int, outer=0.0, source=1.0)
    probability = k_int * occupation[0]
    assert abs(probability - k_int / (k_int + k_D)) < 1e-4
    reaction_probabilities.append(probability)

# Time-dependent approach from a uniform distribution
_, _, conductance, volume = radial_grid(400, 800)
test_times = np.array([0.05, 0.5, 13.0])
transient_error = 0.0
for ratio in (1.0, 3.0):
    k_int = ratio * k_D

    def concentration_change(t, conc):
        inward = conductance * np.diff(conc)
        removed = np.concatenate(([k_int * conc[0]], inward[:-1]))
        return np.append((inward - removed) / volume[:-1], 0.0)

    evolution = solve_ivp(concentration_change, (0, test_times[-1]),
                          np.ones(len(volume)), method="LSODA",
                          t_eval=test_times, rtol=1e-7, atol=1e-9,
                          lband=1, uband=1)
    assert evolution.success
    error = np.max(np.abs(k_int * evolution.y[0]
                          / transient_rate(test_times, k_int, k_D) - 1))
    transient_error = max(transient_error, error)
assert transient_error < 2e-3  # finite radial cells at early time

# Force correction, tested with a moderate Coulomb attraction
test_length = 2 * R
kD_force = diffusion_rate_with_energy(lambda r: -test_length / r)
_, conc_force = steady_profile(k_D, slope=lambda r: test_length / r**2)
rate_force = k_D * conc_force[0]
contact_factor = np.exp(test_length / R)
assert abs(rate_force / series_rate(k_D * contact_factor, kD_force) - 1) < 1e-4
matched_int = kD_force / contact_factor
_, conc_matched = steady_profile(matched_int,
                                 slope=lambda r: test_length / r**2)
assert abs(matched_int * conc_matched[0] / kD_force - 0.5) < 1e-4

# Screening by competing quenchers
k_half = series_rate(k_D, k_D)
kappa = np.sqrt(k_half * n_quencher / D)
for screening in (kappa, 1 / R):
    _, conc_screened = steady_profile(k_D, kappa=screening)
    expected = series_rate(k_D, k_D * (1 + screening * R))
    assert abs(k_D * conc_screened[0] / expected - 1) < 1e-4
_, conc_screened = steady_profile(k_D, kappa=kappa)
screening_shift = k_D * conc_screened[0] / k_half - 1

# Example lifetimes, survival and neglected effects
life_half = 1 / (k_half * n_quencher)
life_full = 1 / (k_D * n_quencher)
survival_half = np.exp(-bake_time / life_half)
survival_full = np.exp(-bake_time / life_full)


def integrated_rate(t_end):
    # t = y^2 removes the square-root behaviour at the start
    return quad(lambda y: 2*y*transient_rate(y*y, k_D, k_D),
                0, np.sqrt(t_end))[0]


transient_excess = integrated_rate(life_half) / (k_half * life_half) - 1
survival_transient = np.exp(-n_quencher * integrated_rate(bake_time))
depletion = solve_ivp(
    lambda t, a: -k_half * a * (n_quencher - n_acid + a),
    (0, bake_time), [n_acid], rtol=1e-9, atol=1e-13)
assert depletion.success
survival_depletion = depletion.y[0, -1] / n_acid
k_double_D = series_rate(k_D, 2 * k_D)

thermal_energy = const.k * temperature
coulomb_length = const.e**2 / (4*np.pi*const.epsilon_0*permittivity
                               * thermal_energy) * 1e9
charge_factor = diffusion_rate_with_energy(
    lambda r: -coulomb_length / r) / k_D
debye = 1e-21 / const.c
dipole_energy = (2 * dipole_acid * dipole_base * debye**2
                 / (4*np.pi*const.epsilon_0*permittivity * (R*1e-9)**3))
dipole_strength = dipole_energy / thermal_energy
dipole_factor = diffusion_rate_with_energy(
    lambda r: -dipole_strength * (R / r)**3) / k_D
molar_rate = 1e-24 * const.N_A  # nm^3/s to L/(mol s)

print(f"Acid diffusion coefficient: {D_acid:.2f} nm^2/s")
print(f"Quencher diffusion coefficient: {D_quencher:.2f} nm^2/s")
print(f"Mutual diffusion coefficient: {D:.2f} nm^2/s")
print(f"Contact distance: {R:.2f} nm")
print(f"Quencher concentration: {n_quencher:.3f} nm^-3")
print(f"Initial acid concentration: {n_acid:.3f} nm^-3")
print(f"Bake time: {bake_time:.0f} s")
print(f"Bake temperature: {temperature:.0f} K")
print(f"Acid diffusion length sqrt(2 D_A t): "
      f"{np.sqrt(2*D_acid*bake_time):.2f} nm")
print(f"Diffusion-limited constant k_D: {k_D:.4f} nm^3/s")
print(f"Chosen intrinsic constant k_int: {k_D:.4f} nm^3/s")
print(f"Surface reaction speed k_int/(4 pi R^2): "
      f"{k_D/(4*np.pi*R**2):.3f} nm/s")
print(f"Observed constant k: {k_half:.4f} nm^3/s")
print(f"Diffusion-limited constant, converted: "
      f"{k_D*molar_rate:.3f} L/(mol s)")
print(f"Observed constant, converted: {k_half*molar_rate:.3f} L/(mol s)")
print(f"Contact quencher concentration: "
      f"{n_quencher*k_half/k_D:.4f} nm^-3")
for ratio, fraction, probability in zip(
        ratios, numerical_fractions, reaction_probabilities):
    print(f"k_int/k_D = {ratio:.1f}: numerical k/k_D = {fraction:.4f}, "
          f"reaction probability = {probability:.4f}")
print(f"Neutralization rate per acid, half case: {1/life_half:.4f} s^-1")
print(f"Neutralization rate per acid, full limit: {1/life_full:.4f} s^-1")
print(f"Acid lifetime, half case: {life_half:.2f} s")
print(f"Acid lifetime, full limit: {life_full:.2f} s")
print(f"Acid surviving bake, half case: {100*survival_half:.3f} %")
print(f"Acid surviving bake, full limit: {100*survival_full:.4f} %")
print(f"Largest relative error in transient test: {transient_error:.1e}")
print(f"Mean transient rate excess over one half-case lifetime: "
      f"{100*transient_excess:.2f} %")
print(f"Acid surviving bake with transient: {100*survival_transient:.3f} %")
print(f"Largest possible quencher depletion: "
      f"{100*n_acid/n_quencher:.1f} %")
print(f"Acid surviving bake with depletion: {100*survival_depletion:.3f} %")
print(f"Screening parameter kappa R: {kappa*R:.4f}")
print(f"Estimated rate increase from screening: {100*screening_shift:.2f} %")
print(f"Rate factor if D doubles at fixed k_int: {k_double_D/k_half:.4f}")
print(f"Assumed relative permittivity: {permittivity:.1f}")
print(f"Assumed acid and base dipoles: {dipole_acid:.1f}, "
      f"{dipole_base:.1f} debye")
print(f"Aligned dipole attraction at contact: "
      f"{dipole_energy/const.e*1000:.2f} meV")
print(f"Thermal energy: {thermal_energy/const.e*1000:.2f} meV")
print(f"Factor on k_D, aligned dipoles: {dipole_factor:.3f}")
print(f"Coulomb length for opposite unit charges: {coulomb_length:.2f} nm")
print(f"Factor on k_D, opposite unit charges: {charge_factor:.2f}")
print("OK")
```

Output:

```
Acid diffusion coefficient: 1.00 nm^2/s
Quencher diffusion coefficient: 0.20 nm^2/s
Mutual diffusion coefficient: 1.20 nm^2/s
Contact distance: 0.50 nm
Quencher concentration: 0.020 nm^-3
Initial acid concentration: 0.002 nm^-3
Bake time: 60 s
Bake temperature: 383 K
Acid diffusion length sqrt(2 D_A t): 10.95 nm
Diffusion-limited constant k_D: 7.5398 nm^3/s
Chosen intrinsic constant k_int: 7.5398 nm^3/s
Surface reaction speed k_int/(4 pi R^2): 2.400 nm/s
Observed constant k: 3.7699 nm^3/s
Diffusion-limited constant, converted: 4.541 L/(mol s)
Observed constant, converted: 2.270 L/(mol s)
Contact quencher concentration: 0.0100 nm^-3
k_int/k_D = 0.1: numerical k/k_D = 0.0909, reaction probability = 0.0909
k_int/k_D = 1.0: numerical k/k_D = 0.5000, reaction probability = 0.5000
k_int/k_D = 10.0: numerical k/k_D = 0.9091, reaction probability = 0.9091
Neutralization rate per acid, half case: 0.0754 s^-1
Neutralization rate per acid, full limit: 0.1508 s^-1
Acid lifetime, half case: 13.26 s
Acid lifetime, full limit: 6.63 s
Acid surviving bake, half case: 1.085 %
Acid surviving bake, full limit: 0.0118 %
Largest relative error in transient test: 1.6e-05
Mean transient rate excess over one half-case lifetime: 6.69 %
Acid surviving bake with transient: 0.937 %
Largest possible quencher depletion: 10.0 %
Acid surviving bake with depletion: 1.537 %
Screening parameter kappa R: 0.1253
Estimated rate increase from screening: 5.90 %
Rate factor if D doubles at fixed k_int: 1.3333
Assumed relative permittivity: 3.0
Assumed acid and base dipoles: 4.0, 1.0 debye
Aligned dipole attraction at contact: 13.32 meV
Thermal energy: 33.00 meV
Factor on k_D, aligned dipoles: 1.099
Coulomb length for opposite unit charges: 14.54 nm
Factor on k_D, opposite unit charges: 29.09
OK
```
